# Random-dopant threshold variance and the origin of its factor one-third: a numerical check

```python
# Result under test: random acceptors (Poisson, mean density N) below a MOS gate
# of area A give  var(V_T) = q^2 N W / (3 A C^2),
# because an acceptor at depth x shifts V_T by (q/(A C)) (1 - x/W).
# W: depletion width, C: oxide capacitance per area, psi: surface band bending,
# eps: permittivity, F: surface field. Internal units: nm, V, elementary charge.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import ai_zeros

rng = np.random.default_rng(12345)
eps0 = sc.epsilon_0 / sc.e * 1e-9            # e / (V nm)

# Rough typical inputs for an InP channel with an aluminium oxide insulator
temperature = 300.0
eps_rel_s, eps_rel_ox = 12.5, 9.0
gap, mass_e, mass_h = 1.34, 0.08, 0.60
acceptor_energy = 0.04
N = 1e17 * 1e-21                            # nm^-3
t_ox = 8.0
gate_length = gate_width = 1000.0
trap_density = 1e12 * 1e-14                 # charged interface traps, nm^-2
eps_s, eps_ox = eps_rel_s * eps0, eps_rel_ox * eps0
C = eps_ox / t_ox
A = gate_length * gate_width


def band_density(mass, T):
    return 2 * (2*np.pi*mass*sc.m_e*sc.k*T / sc.h**2)**1.5 * 1e-27


def bending_at_threshold(T):
    v = sc.k * T / sc.e
    ni = np.sqrt(band_density(mass_e, T)*band_density(mass_h, T))
    ni *= np.exp(-gap / (2*v))
    return 2 * v * np.log(N / ni), ni


def width(bending):
    return np.sqrt(2 * eps_s * bending / N)


def sigma_threshold(W_dep):
    return np.sqrt(N * W_dep / (3 * A)) / C


vT = sc.k * temperature / sc.e
psi, n_i = bending_at_threshold(temperature)
W = width(psi)
F = N * W / eps_s
sigma = sigma_threshold(W)
C_dep = eps_s / W

# ---- Test: weight of one sheet, found by root-solving for the moved edge ----
kinetic = sc.hbar**2 / (2*mass_e*sc.m_e) / sc.e * 1e18     # eV nm^2
airy = -ai_zeros(6)[0]


def well_energy(field, level=0):
    return airy[level] * kinetic**(1/3) * field**(2/3)


def gate_voltage(sheet, x, lift):
    """Gate voltage at which (surface bending - lift(field)) has its set value."""
    target = psi - lift(F)

    def mismatch(w):
        field = (N*w + sheet) / eps_s
        return (N*w*w/2 + sheet*x)/eps_s - lift(field) - target
    w = brentq(mismatch, 0.6*W, 1.4*W, xtol=1e-12, rtol=1e-14)
    charge = N*w + sheet
    return (N*w*w/2 + sheet*x)/eps_s + charge/C


z_low = 2 * well_energy(F) / (3 * F)
ds = 1e-4 * N * W
for fraction in (0.1, 0.4, 0.8):
    x = fraction * W
    slope = (gate_voltage(ds, x, lambda f: 0.0)
             - gate_voltage(-ds, x, lambda f: 0.0)) / (2*ds)
    assert abs(slope*C - (1 - fraction)) < 1e-5
    slope_q = (gate_voltage(ds, x, well_energy)
               - gate_voltage(-ds, x, well_energy)) / (2*ds)
    plane = (1/C + z_low/eps_s) * (W - x) / (W - z_low)
    assert abs(slope_q/plane - 1) < 1e-4

# ---- Test: nonlinear Poisson-Boltzmann weight equals the field ratio ----
debye = np.sqrt(eps_s * vT / N)
grid = np.linspace(0, W + 12*debye, 1601)
h = grid[1] - grid[0]


def solve_bending(sheet=0.0, node=1):
    u = psi * np.clip(1 - grid/W, 0, None)**2
    extra = np.zeros_like(grid)
    extra[node] = sheet / (h * eps_s)
    for _ in range(100):
        holes = np.exp(-u[1:-1] / vT)
        rhs = (u[2:] - 2*u[1:-1] + u[:-2])/h**2
        rhs = rhs - N*(1 - holes)/eps_s - extra[1:-1]
        band = np.full((3, len(rhs)), 1/h**2)
        band[1] = -2/h**2 - N*holes/(eps_s*vT)
        step = solve_banded((1, 1), band, -rhs)
        u[1:-1] += step
        if np.max(np.abs(step)) < 1e-11:
            break
    else:
        raise RuntimeError("Newton iteration did not converge")
    field = (u[0]-u[1])/h + h/2*N*(1-np.exp(-u[0]/vT))/eps_s
    return u, field


u0, F_pb = solve_bending()
weights_pb = []
for fraction in (0.5, 1.0):
    j = int(round(fraction * W / h))
    w_num = eps_s*(solve_bending(ds, j)[1] - solve_bending(-ds, j)[1])/(2*ds)
    w_field = (u0[j-1] - u0[j+1]) / (2*h) / F_pb
    assert abs(w_num - w_field) < 1e-3
    weights_pb.append(w_num)
field_grid = -np.gradient(u0, h)
field_grid[0] = F_pb
sq = (field_grid / F_pb)**2
factor_pb = h * (sq.sum() - 0.5*(sq[0] + sq[-1])) / W

# ---- Test: discrete acceptors, edge free to move (depth in units of W) ----
mean_count = 400
exact, smeared, frozen = [], [], []
for _ in range(10):
    depth = np.cumsum(rng.exponential(1/mean_count, (2000, 560)), axis=1)
    moment = np.cumsum(depth, axis=1)
    goal = mean_count / 2
    assert np.all(moment[:, -1] > goal)
    full = np.sum(moment <= goal, axis=1)
    row = np.arange(len(full))
    exact.append(full + (goal - moment[row, full-1]) / depth[row, full])
    inside = np.sum(depth < 1, axis=1)
    frozen.append(inside)
    smeared.append(np.sqrt(inside * mean_count))
exact, smeared, frozen = map(np.concatenate, (exact, smeared, frozen))
mc_exact = np.var(exact) / mean_count
mc_smeared = np.var(smeared) / mean_count
mc_frozen = np.var(frozen) / mean_count
mc_depth = np.var(exact - smeared) / mean_count
# sampling error of each variance is about 1 percent for 20000 trials
assert abs(mc_exact*3 - 1) < 0.05
assert abs(mc_smeared*4 - 1) < 0.05
assert abs(mc_frozen - 1) < 0.05
assert abs(mc_depth*12 - 1) < 0.06


# ---- Test: lateral Fourier response of the surface potential ----
def surface_response(k, x, depth):
    top = np.sinh(k*(depth - x)) / np.sinh(k*depth)
    return top / (k*(eps_s/np.tanh(k*depth) + eps_ox/np.tanh(k*t_ox)))


def layered_solution(k, x, depth, step=0.25):
    n_ox, n_s = int(round(t_ox/step)), int(round(depth/step))
    eps_cell = np.r_[np.full(n_ox, eps_ox), np.full(n_s, eps_s)]
    pair = eps_cell[:-1] + eps_cell[1:]
    matrix = np.diag(pair/step + k*k*step*pair/2)
    matrix -= np.diag(eps_cell[1:-1]/step, 1)
    matrix -= np.diag(eps_cell[1:-1]/step, -1)
    source = np.zeros((len(pair), 2))
    source[n_ox + int(round(x/step)) - 1, 0] = 1.0   # unit charge sheet
    source[0, 1] = eps_ox / step                     # unit gate voltage
    return np.linalg.solve(matrix, source)[n_ox - 1]


for k in (0.01, 0.05):
    numeric = layered_solution(k, 20.0, 128.0)[0]
    assert abs(numeric/surface_response(k, 20.0, 128.0) - 1) < 1e-3
by_sheet, by_gate = layered_solution(0.0, 32.0, 128.0)
assert abs(by_sheet/by_gate*C - (1 - 32.0/128.0)) < 1e-8


def depth_integral(k):
    a = k * W
    square = 1/(2*k*np.tanh(a)) - W/2*(1/np.sinh(a))**2
    return square / (k*(eps_s/np.tanh(a) + eps_ox/np.tanh(k*t_ox)))**2


check = quad(lambda x: surface_response(0.03, x, W)**2, 0, W)[0]
assert abs(check/depth_integral(0.03) - 1) < 1e-7
local_var = N/(2*np.pi) * quad(
    lambda s: np.exp(2*s)*depth_integral(np.exp(s)),
    np.log(1e-5), np.log(5.0), limit=200)[0]
local_rms = np.sqrt(local_var)
mean_rms = np.sqrt(N*W/(3*A)) / (C + C_dep)


# ---- Test: channel current follows the area mean to first order ----
def log_conductance(log_s):
    s = np.exp(log_s)
    n = len(s)
    index = np.arange(n*n).reshape(n, n)
    lap = np.zeros((n*n, n*n))
    bonds = ((s[:, :-1], s[:, 1:], index[:, :-1], index[:, 1:]),
             (s[:-1], s[1:], index[:-1], index[1:]))
    for a, b, ia, ib in bonds:
        g, ia, ib = (2*a*b/(a+b)).ravel(), ia.ravel(), ib.ravel()
        lap[ia, ib] -= g
        lap[ib, ia] -= g
    lap[np.diag_indices(n*n)] = -lap.sum(axis=1)
    left, right = index[:, 0], index[:, -1]
    lap[left, left] += 2*s[:, 0]
    lap[right, right] += 2*s[:, -1]
    source = np.zeros(n*n)
    source[left] = 2*s[:, 0]
    potential = np.linalg.solve(lap, source)
    return np.log(np.sum(2*s[:, -1]*potential[right]))


cells = min(18, max(4, int(round(local_rms/mean_rms))))
pattern = rng.normal(size=(cells, cells)) + 0.3
small = 1e-4
derivative = (log_conductance(small*pattern)
              - log_conductance(-small*pattern)) / (2*small)
assert abs(derivative - pattern.mean()) < 1e-5
fields = rng.normal(scale=local_rms/vT, size=(600, cells, cells))
log_g = np.array([log_conductance(f) for f in fields])
area_mean = fields.mean(axis=(1, 2))
network_ratio = np.std(log_g) / np.std(area_mean)
network_corr = np.corrcoef(log_g, area_mean)[0, 1]

# ---- Hard-wall triangular well at the classical inversion sheet density ----
# Only part of the rise in sigma is quantum: a classical channel also has depth.
inversion = N * vT / F
dos_2d = mass_e*sc.m_e/(np.pi*sc.hbar**2)*sc.e*1e-18


def subbands(bending):
    field = np.sqrt(2*N*bending/eps_s)
    energy = np.array([well_energy(field, i) for i in range(6)])
    fermi = bending - gap + vT*np.log(band_density(mass_h, temperature)/N)
    density = dos_2d*vT*np.log1p(np.exp((fermi - energy)/vT))
    centre = np.sum(density*2*energy/(3*field)) / density.sum()
    return density.sum(), centre, energy[0]


psi_q = brentq(lambda b: subbands(b)[0] - inversion, psi - 0.1, psi + 0.5)
_, z_mean, E_low = subbands(psi_q)
W_q = width(psi_q)


def plane_weight(x):
    if x < z_mean:
        return 1/C + x/eps_s
    return (1/C + z_mean/eps_s)*(W_q - x)/(W_q - z_mean)


var_q = N/A*(quad(lambda x: plane_weight(x)**2, 0, z_mean)[0]
             + quad(lambda x: plane_weight(x)**2, z_mean, W_q)[0])
sigma_q = np.sqrt(var_q)

# ---- Other neglected effects ----
sigma_trap = np.sqrt(trap_density/A) / C
n1 = band_density(mass_h, temperature)/4*np.exp(-acceptor_energy/vT)
ionised = (-n1 + np.sqrt(n1*n1 + 4*N*n1)) / (2*N)
psi_hot, _ = bending_at_threshold(400.0)
sigma_hot = sigma_threshold(width(psi_hot))

print("INPUTS (rough typical values, InP channel)")
print(f"temperature = {temperature:.0f} K")
print(f"relative permittivity InP, oxide = {eps_rel_s}, {eps_rel_ox}")
print(f"band gap = {gap:.2f} eV")
print(f"electron, hole mass = {mass_e:.2f}, {mass_h:.2f} m_e")
print(f"acceptor density = {N*1e21:.2e} cm^-3")
print(f"oxide thickness = {t_ox:.1f} nm")
print(f"gate length, width = {gate_length:.0f}, {gate_width:.0f} nm")
print("MAIN RESULT")
print(f"thermal voltage = {vT*1e3:.2f} mV")
print(f"intrinsic density = {n_i*1e21:.2e} cm^-3")
print(f"surface bending at threshold = {psi:.4f} V")
print(f"depletion width W = {W:.2f} nm")
print(f"oxide capacitance = {C*sc.e*1e20:.4f} uF/cm2")
print(f"depletion charge / C = {N*W/C:.4f} V")
print(f"mean acceptor number under gate = {N*W*A:.0f}")
print(f"shift by one acceptor at interface = {1/(A*C)*1e6:.2f} uV")
print(f"sigma V_T, factor 1/3 = {sigma*1e3:.3f} mV")
print(f"sigma V_T, factor 1 (frozen edge) = {sigma*3**0.5*1e3:.3f} mV")
print(f"sigma V_T, factor 1/4 (smeared) = {sigma*0.75**0.5*1e3:.3f} mV")
print("MONTE CARLO, variance / mean count")
print(f"trials, mean count = {len(exact)}, {mean_count}")
print(f"moving edge = {mc_exact:.4f}")
print(f"frozen edge = {mc_frozen:.4f}")
print(f"smeared count = {mc_smeared:.4f}")
print(f"random depth part = {mc_depth:.4f}")
print("NEGLECTED EFFECTS")
print(f"hole-screened weight at W/2, W = "
      f"{weights_pb[0]:.4f}, {weights_pb[1]:.4f}")
print(f"hole-screened variance factor = {factor_pb:.4f}")
print(f"inversion / depletion charge = {inversion/(N*W):.4f}")
print(f"lowest subband energy = {E_low:.4f} eV")
print(f"quantum surface bending = {psi_q:.4f} V")
print(f"mean channel depth = {z_mean:.2f} nm")
print(f"sigma V_T with quantum channel = {sigma_q*1e3:.3f} mV")
print(f"assumed charged traps = {trap_density*1e14:.1e} cm^-2")
print(f"sigma V_T from traps alone = {sigma_trap*1e3:.3f} mV")
print(f"dopants (channel depth neglected) and traps together = {np.hypot(sigma, sigma_trap)*1e3:.3f} mV")
print(f"local surface potential rms, dopants alone = {local_rms*1e3:.2f} mV")
print(f"area-mean surface potential rms, dopants alone = {mean_rms*1e3:.3f} mV")
print(f"network cells per side = {cells}")
print(f"network spread / area-mean spread = {network_ratio:.3f}")
print(f"network correlation with area mean = {network_corr:.3f}")
print(f"end strips of width W, share of gate = {2*W/gate_length:.3f}")
print(f"assumed acceptor ionisation energy = {acceptor_energy:.3f} eV")
print(f"ionised fraction in neutral bulk = {ionised:.3f}")
print(f"surface electrons / band density = "
      f"{N/band_density(mass_e, temperature):.3f}")
print(f"sigma V_T at 400 K, same gap = {sigma_hot*1e3:.3f} mV")
print(f"surface field in InP = {F*10:.3f} MV/cm")
print(f"oxide field = {eps_s*F/eps_ox*10:.3f} MV/cm")
print(f"gap minus bending, classical = {gap-psi:.3f} eV")
print(f"gap minus bending, quantum = {gap-psi_q:.3f} eV")
print("no test failed")
```

Printed output:

```
INPUTS (rough typical values, InP channel)
temperature = 300 K
relative permittivity InP, oxide = 12.5, 9.0
band gap = 1.34 eV
electron, hole mass = 0.08, 0.60 m_e
acceptor density = 1.00e+17 cm^-3
oxide thickness = 8.0 nm
gate length, width = 1000, 1000 nm
MAIN RESULT
thermal voltage = 25.85 mV
intrinsic density = 1.43e+07 cm^-3
surface bending at threshold = 1.1721 V
depletion width W = 127.25 nm
oxide capacitance = 0.9961 uF/cm2
depletion charge / C = 0.2047 V
mean acceptor number under gate = 12725
shift by one acceptor at interface = 16.08 uV
sigma V_T, factor 1/3 = 1.048 mV
sigma V_T, factor 1 (frozen edge) = 1.814 mV
sigma V_T, factor 1/4 (smeared) = 0.907 mV
MONTE CARLO, variance / mean count
trials, mean count = 20000, 400
moving edge = 0.3338
frozen edge = 1.0032
smeared count = 0.2511
random depth part = 0.0817
NEGLECTED EFFECTS
hole-screened weight at W/2, W = 0.4943, 0.0529
hole-screened variance factor = 0.3306
inversion / depletion charge = 0.0110
lowest subband energy = 0.1298 eV
quantum surface bending = 1.2398 V
mean channel depth = 4.65 nm
sigma V_T with quantum channel = 1.539 mV
assumed charged traps = 1.0e+12 cm^-2
sigma V_T from traps alone = 1.608 mV
dopants (channel depth neglected) and traps together = 1.920 mV
local surface potential rms, dopants alone = 11.28 mV
area-mean surface potential rms, dopants alone = 0.963 mV
network cells per side = 12
network spread / area-mean spread = 1.038
network correlation with area mean = 0.973
end strips of width W, share of gate = 0.255
assumed acceptor ionisation energy = 0.040 eV
ionised fraction in neutral bulk = 0.876
surface electrons / band density = 0.176
sigma V_T at 400 K, same gap = 1.028 mV
surface field in InP = 0.184 MV/cm
oxide field = 0.256 MV/cm
gap minus bending, classical = 0.168 eV
gap minus bending, quantum = 0.100 eV
no test failed
```
